# Oxygen pressure and electron density with doubly ionized vacancies: a program that tests the result

```python
# Result under test: for O_O = 1/2 O2 + V(2+) + 2 e with n = 2[V],
#   n = (2 K)^(1/3) * (p/p0)^(-1/6),   p0 = 1 Torr,
#   K = N_O * N_C^2 * exp(-(E0 + mu_O(T, p0)) / kT).
# n: electron density, [V]: density of doubly ionized oxygen vacancies,
# N_O: oxygen site density, N_C: effective band density (all cm^-3),
# E0: vacancy formation energy (eV) with the Fermi level at the band edge
# and oxygen at half the energy of an O2 molecule in its lowest level,
# mu_O: oxygen chemical potential per atom (eV) from that same zero,
# eta: (Fermi level - conduction band edge) / kT.
# Material parameters are rough values in the regime of strontium titanate.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

K_EV = const.k / const.e
T_HOT = 1300.0
P_WORK = 1e-12            # Torr
E0 = 5.8                  # eV
GAP = 2.5                 # eV, at the hot temperature
MASS = 5.0                # density-of-states mass, both bands
LATTICE = 0.39            # nm, three oxygen sites per cubic cell
ACCEPTORS = 1e18          # cm^-3
BINDING = 0.1             # eV, first electron bound to V(2+)
PERMITTIVITY = 60.0       # relative, static, hot
MODE = 0.05               # eV, typical oxygen phonon
THETA_ROT, THETA_VIB = 2.1, 2270.0   # K, O2 molecule
SITES = 3 / (LATTICE * 1e-7) ** 3
KT = K_EV * T_HOT


def band_density(T):
    wave = const.h / np.sqrt(2 * np.pi * MASS * const.m_e * const.k * T)
    return 2 / wave ** 3 * 1e-6


NC = band_density(T_HOT)


def molecule_states_per_volume(T):
    mass = 2 * 15.999 * const.atomic_mass
    return (2 * np.pi * mass * const.k * T / const.h ** 2) ** 1.5


def oxygen_mu(p, T):
    internal = 3 * T / (2 * THETA_ROT) / (1 - np.exp(-THETA_VIB / T))
    volume = const.k * T / (p * const.torr)
    return -0.5 * K_EV * T * np.log(
        molecule_states_per_volume(T) * volume * internal)


def oxygen_mu_counted(p, T, number=10 ** 6):
    # free energy of adding one molecule to a finite gas, explicit level sums
    odd = np.arange(1, 401, 2)
    rot = np.sum((2 * odd + 1) * np.exp(-THETA_ROT * odd * (odd + 1) / T))
    vib = np.sum(np.exp(-THETA_VIB * np.arange(60) / T))
    volume = number * const.k * T / (p * const.torr)
    log_q = np.log(molecule_states_per_volume(T) * volume * 3 * rot * vib)
    log_z = [m * log_q - gammaln(m + 1) for m in (number, number + 1)]
    return -0.5 * K_EV * T * (log_z[1] - log_z[0])


def mass_action_constant(T=T_HOT, e0=E0):
    return SITES * band_density(T) ** 2 * np.exp(
        -(e0 + oxygen_mu(1.0, T)) / (K_EV * T))


def law(p, T=T_HOT, e0=E0):
    return (2 * mass_action_constant(T, e0)) ** (1 / 3) * p ** (-1 / 6)


# Parabolic band integrals; the variable is sqrt(energy / kT).
ROOT = np.linspace(0, 8, 801)
STEP = ROOT[1] - ROOT[0]
PREF = 4 / np.sqrt(np.pi) * STEP


def electrons(eta):
    return NC * PREF * np.sum(ROOT ** 2 / (1 + np.exp(ROOT ** 2 - eta)))


def minimized_density(p):
    # minimum of the total free energy of neutral crystal plus gas
    cost = (E0 + oxygen_mu_counted(p, T_HOT)) / KT

    def free_energy(eta):
        n = electrons(eta)
        grand = -NC * PREF * np.sum(
            ROOT ** 2 * np.log1p(np.exp(eta - ROOT ** 2)))
        x = n / 2 / SITES
        mixing = SITES * (x * np.log(x) + (1 - x) * np.log1p(-x))
        return (n / 2 * cost + mixing + n * eta + grand) / 1e19

    best = minimize_scalar(free_energy, bounds=(-12, 1), method="bounded",
                           options={"xatol": 1e-9})
    return electrons(best.x)


def balance(p, acceptors=0.0, binding=None, gap=np.inf, e0=E0):
    # full charge balance: returns n, holes, [V(2+)], [V(+)]
    cost = (e0 + oxygen_mu(p, T_HOT)) / KT

    def species(eta):
        w2 = np.exp(-cost - 2 * eta)
        w1 = w0 = 0.0
        if binding is not None:
            w1 = 2 * w2 * np.exp(eta + binding / KT)
            w0 = w2 * np.exp(2 * eta + binding / KT)
        total = 1 + w2 + w1 + w0
        holes = NC * np.exp(-gap / KT - eta)
        return electrons(eta), holes, SITES * w2 / total, SITES * w1 / total

    def charge(eta):
        n, holes, v2, v1 = species(eta)
        return n + acceptors - holes - 2 * v2 - v1

    return species(brentq(charge, -25, 3, xtol=1e-13))


def slope(density, p, factor=1.1):
    return (np.log(density(p * factor) / density(p / factor))
            / (2 * np.log(factor)))


# Gas chemical potential against explicit counting
for pressure in (1.0, P_WORK):
    assert abs(oxygen_mu(pressure, T_HOT)
               - oxygen_mu_counted(pressure, T_HOT)) < 1e-4

# The law against direct free-energy minimization (degeneracy is left in)
n_law = law(P_WORK)
n_min = minimized_density(P_WORK)
slope_min = slope(minimized_density, P_WORK, 10.0)
assert abs(n_min / n_law - 1) < 5e-3
assert abs(slope_min + 1 / 6) < 1e-3

# Charge balance without competitors gives the same density
n_plain = balance(P_WORK)[0]
assert abs(n_plain / n_min - 1) < 1e-3

# Acceptors: general slope, strong limit and crossover pressure
K0 = mass_action_constant()
for acc in (1e18, 1e19, 1e20):
    n_acc = balance(P_WORK, acc)[0]
    expected = -1 / (2 * (2 + n_acc / (n_acc + acc)))
    found = slope(lambda p: balance(p, acc)[0], P_WORK)
    assert abs(found - expected) < 1e-3
slope_acc = slope(lambda p: balance(p, 1e20)[0], 1.0)
assert abs(slope_acc + 0.25) < 1e-3
assert abs(balance(1.0, 1e20)[0] / np.sqrt(2 * K0 / 1e20) - 1) < 5e-3
p_cross = (K0 / ACCEPTORS ** 3) ** 2
assert abs(balance(p_cross, ACCEPTORS)[0] / ACCEPTORS - 1) < 5e-3

# Strong binding of one electron: singly ionized vacancies dominate
single = balance(1.0, 0.0, 1.5)
slope_single = slope(lambda p: balance(p, 0.0, 1.5)[0], 1.0)
assert single[3] > 50 * single[2]
assert abs(slope_single + 0.25) < 2e-3

# Sensitivity to the formation energy
factor_e0 = np.exp(-0.1 / (3 * KT))
assert abs(balance(P_WORK, e0=E0 + 0.1)[0] / n_plain / factor_e0 - 1) < 3e-3

# Screening estimate: energy gained by one vacancy and its two electrons
EPS = PERMITTIVITY * const.epsilon_0


def debye_length(n, v):
    return np.sqrt(EPS * const.k * T_HOT
                   / (const.e ** 2 * (n + 4 * v) * 1e6))


def screening_gain(n):
    return 6 * const.e / (8 * np.pi * EPS * debye_length(n, n / 2))


def screening_free_energy(v):
    return -const.k * T_HOT / (12 * np.pi * debye_length(2 * v, v) ** 3)


v_test = n_law / 2
dv = 1e-4 * v_test
gain_numeric = -(screening_free_energy(v_test + dv)
                 - screening_free_energy(v_test - dv)) / (2 * dv * 1e6)
assert abs(gain_numeric / const.e / screening_gain(n_law) - 1) < 1e-5


def screened_density(p):
    n = law(p)
    for _ in range(80):
        n = law(p) * np.exp(screening_gain(n) / (3 * KT))
    return n


n_screen = screened_density(P_WORK)
assert abs(n_screen / (law(P_WORK)
           * np.exp(screening_gain(n_screen) / (3 * KT))) - 1) < 1e-10

# Lattice vibrations: three modes lost with the oxygen atom
vib_cost = -3 * KT * np.log(2 * np.sinh(MODE / (2 * KT)))


def full(p):
    return balance(p, ACCEPTORS, BINDING, GAP)


with_holes = balance(P_WORK, gap=GAP)
with_acc = balance(P_WORK, ACCEPTORS)
with_bind = balance(P_WORK, binding=BINDING)

print(f"temperature: {T_HOT:.0f} K, kT = {KT:.4f} eV")
print(f"working oxygen pressure: {P_WORK:.1e} Torr"
      f" = {P_WORK * const.torr:.3e} Pa")
print(f"formation energy E0: {E0:.2f} eV; gap: {GAP:.2f} eV")
print(f"density-of-states mass: {MASS:.1f} electron masses")
print(f"lattice constant: {LATTICE:.2f} nm")
print(f"O2 rotation, vibration temperatures: {THETA_ROT}, {THETA_VIB} K")
print(f"oxygen site density N_O: {SITES:.3e} cm^-3")
print(f"band density N_C: {NC:.3e} cm^-3")
print(f"mu_O at 1 Torr: {oxygen_mu(1.0, T_HOT):.4f} eV")
print(f"mu_O at working pressure: {oxygen_mu(P_WORK, T_HOT):.4f} eV")
print(f"mass-action constant K (p0 = 1 Torr): {K0:.4e} cm^-9")
print(f"n from law: {n_law:.4e} cm^-3 = {n_law * 1e6:.4e} m^-3")
print(f"[V] from law: {n_law / 2:.4e} cm^-3")
print(f"vacant fraction of oxygen sites: {n_law / 2 / SITES:.3e}")
print(f"Fermi level minus band edge: {KT * np.log(n_law / NC):.4f} eV")
print(f"n from free-energy minimum: {n_min:.4e} cm^-3")
print(f"slope from free-energy minimum: {slope_min:.5f}")
print(f"slope of law: {-1 / 6:.5f}")
print("p (Torr) | n law (cm^-3) | n full (cm^-3) | slope full")
for pressure in (1e-15, 1e-12, 1e-9, 1e-6, 1e-3, 1.0):
    local = slope(lambda p: full(p)[0], pressure)
    print(f"{pressure:.0e} | {law(pressure):.3e} |"
          f" {full(pressure)[0]:.3e} | {local:.4f}")
print(f"acceptors in full balance: {ACCEPTORS:.1e} cm^-3")
print(f"vacancy binding of first electron: {BINDING:.2f} eV")
print(f"pressure where n = acceptors: {p_cross:.3e} Torr")
print(f"slope, acceptors 1e20 cm^-3, 1 Torr: {slope_acc:.4f}")
print(f"slope, binding 1.5 eV, 1 Torr: {slope_single:.4f}")
print("changes of n at working pressure, one effect at a time:")
print(f"degeneracy and site filling: {100 * (n_plain / n_law - 1):.3f} %")
print(f"holes: {100 * (with_holes[0] / n_plain - 1):.5f} %,"
      f" hole density {with_holes[1]:.2e} cm^-3")
print(f"acceptors: {100 * (with_acc[0] / n_plain - 1):.2f} %")
print(f"electron capture: {100 * (with_bind[0] / n_plain - 1):.2f} %,"
      f" [V+]/[V2+] = {with_bind[3] / with_bind[2]:.4f}")
print(f"screening: {100 * (n_screen / n_law - 1):.2f} %,"
      f" slope {slope(screened_density, P_WORK):.4f}")
print(f"relative permittivity: {PERMITTIVITY:.0f}; Debye length:"
      f" {debye_length(n_screen, n_screen / 2) * 1e9:.2f} nm")
print(f"screening energy gain: {screening_gain(n_screen):.4f} eV")
print(f"lost modes at {MODE:.2f} eV: cost {vib_cost:.3f} eV,"
      f" n times {np.exp(-vib_cost / (3 * KT)):.3f}")
print(f"E0 raised by 0.1 eV: n times {factor_e0:.3f}")
print(f"law evaluated at 300 K, same pressure: {law(P_WORK, 300.0):.2e} cm^-3")
print("verified")
```

Printed output:

```
temperature: 1300 K, kT = 0.1120 eV
working oxygen pressure: 1.0e-12 Torr = 1.333e-10 Pa
formation energy E0: 5.80 eV; gap: 2.50 eV
density-of-states mass: 5.0 electron masses
lattice constant: 0.39 nm
O2 rotation, vibration temperatures: 2.1, 2270.0 K
oxygen site density N_O: 5.057e+22 cm^-3
band density N_C: 2.531e+21 cm^-3
mu_O at 1 Torr: -1.8550 eV
mu_O at working pressure: -3.4027 eV
mass-action constant K (p0 = 1 Torr): 1.6469e+50 cm^-9
n from law: 6.9062e+18 cm^-3 = 6.9062e+24 m^-3
[V] from law: 3.4531e+18 cm^-3
vacant fraction of oxygen sites: 6.828e-05
Fermi level minus band edge: -0.6614 eV
n from free-energy minimum: 6.9022e+18 cm^-3
slope from free-energy minimum: -0.16655
slope of law: -0.16667
p (Torr) | n law (cm^-3) | n full (cm^-3) | slope full
1e-15 | 2.184e+19 | 2.162e+19 | -0.1700
1e-12 | 6.906e+18 | 6.599e+18 | -0.1746
1e-09 | 2.184e+18 | 1.897e+18 | -0.1884
1e-06 | 6.906e+17 | 4.733e+17 | -0.2152
1e-03 | 2.184e+17 | 9.800e+16 | -0.2378
1e+00 | 6.906e+16 | 1.863e+16 | -0.2389
acceptors in full balance: 1.0e+18 cm^-3
vacancy binding of first electron: 0.10 eV
pressure where n = acceptors: 2.712e-08 Torr
slope, acceptors 1e20 cm^-3, 1 Torr: -0.2500
slope, binding 1.5 eV, 1 Torr: -0.2484
changes of n at working pressure, one effect at a time:
degeneracy and site filling: -0.067 %
holes: 0.00091 %, hole density 1.88e+14 cm^-3
acceptors: -4.60 %
electron capture: 0.22 %, [V+]/[V2+] = 0.0134
screening: 5.33 %, slope -0.1711
relative permittivity: 60; Debye length: 4.13 nm
screening energy gain: 0.0175 eV
lost modes at 0.05 eV: cost 0.268 eV, n times 0.450
E0 raised by 0.1 eV: n times 0.743
law evaluated at 300 K, same pressure: 6.82e-08 cm^-3
verified
```
